# When can a voltage pulse carry a macrospin across the equator?: a program that tests the result

```python
# Result under test: an undamped macrospin released at the pole (0,0,1)
# reaches the equator during a voltage pulse only if Bk < 2*Bb
# (for either sign of Bk: exactly when |Bk| < 2*Bb and the pulse is long enough).
# Bk: residual perpendicular anisotropy field, demagnetization included (mT)
# Bb: in-plane bias field along x (mT); kappa = Bk/(2*Bb)
# m: unit magnetization; dm/dt = -gamma m x B, B = (Bb, 0, Bk*mz)
# Times are in ns. Neglected effects are added one by one, then together.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipj, ellipk, jnp_zeros

gamma = const.physical_constants["electron gyromag. ratio"][0] * 1e-12

# Round model inputs, rough values for a voltage-controlled tunnel junction
bias = 30.0             # mT
anis_zero = 180.0       # mT, at zero voltage
voltage = 1.5           # V
voltage_blocked = 1.1   # V
barrier_nm = 2.0
layer_nm = 1.0
diameter_nm = 70.0
magnetization = 1.0e6   # A/m
vcma = 100e-15          # J/(V m)
temperature = 300.0     # K
alpha = 0.02
rise_ns = 0.05
stray = 3.0             # mT, along +z
quartic = 10.0          # mT, energy term -(quartic/4) mz^4
resistance_area = 1000.0  # ohm um^2
polarization = 0.6
stiffness = 15e-12      # J/m
breakdown = 10.0        # MV/cm, rough
window = 1.5            # ns allowed for a crossing


def integrate(residual, duration, start=(0.0, 0.0, 1.0), damping=0.0,
              torque=0.0, stray_z=0.0, fourth=0.0, rise=0.0,
              stop=True, times=None):
    def rate(t, m):
        x, y, z = m
        part = min(t / rise, 1.0) if rise > 0 else 1.0
        anis = anis_zero + (residual - anis_zero) * part
        bx = bias + torque * y
        by = -torque * x
        bz = anis * z + fourth * z**3 + stray_z
        cx, cy, cz = y*bz - z*by, z*bx - x*bz, x*by - y*bx
        bx, by, bz = bx + damping*cx, by + damping*cy, bz + damping*cz
        g = -gamma / (1 + damping**2)
        return [g*(y*bz - z*by), g*(z*bx - x*bz), g*(x*by - y*bx)]

    def equator(t, m):
        return m[2]
    equator.terminal = stop
    return solve_ivp(rate, (0.0, duration), start, method="DOP853",
                     rtol=1e-9, atol=1e-11, max_step=0.02,
                     events=equator, t_eval=times)


def crosses(residual, **options):
    return integrate(residual, window, **options).t_events[0].size > 0


def critical_field(**options):
    # lowest non-negative residual field at which the crossing fails
    low, step = 0.0, 6.0
    assert crosses(low, **options)
    high = low + step
    while crosses(high, **options):
        low, high = high, high + step
        assert high < 120
    for _ in range(13):
        middle = 0.5 * (low + high)
        if crosses(middle, **options):
            low = middle
        else:
            high = middle
    return 0.5 * (low + high)


def equilibrium(stray_z=0.0, fourth=0.0):
    def torque_angle(a):
        c, s = np.cos(a), np.sin(a)
        return bias*c - (anis_zero*c + fourth*c**3 + stray_z)*s
    angle = brentq(torque_angle, 0.0, 1.0)
    return (np.sin(angle), 0.0, np.cos(angle))


# Voltage to residual field
def residual_at(volts):
    electric = volts / (barrier_nm * 1e-9)
    drop = 2 * vcma * electric / (magnetization * layer_nm * 1e-9)
    return anis_zero - drop * 1e3


residual = residual_at(voltage)
blocked = residual_at(voltage_blocked)
slope = (anis_zero - residual) / voltage
kappa = residual / (2 * bias)

# Symbolic check of the closed-form trajectory in all three components
phi, k = sp.symbols("phi kappa", real=True)
speed = sp.sqrt(1 - k**2 * sp.sin(phi)**2)
mx, my, mz = k*sp.sin(phi)**2, -sp.sin(phi)*speed, sp.cos(phi)
equations = [(mx, -2*k*my*mz), (my, -mz*(1 - 2*k*mx)), (mz, my)]
for component, right in equations:
    difference = sp.expand(sp.diff(component, phi)*speed - right)
    assert sp.simplify(difference) == 0
assert sp.simplify(mx**2 + my**2 + mz**2 - 1) == 0

# Direct integration on both sides of both limits
for ratio in (-1.3, -1.02, -0.98, 0.0, 0.5, 0.98, 1.02, 1.3):
    assert crosses(2 * bias * ratio) == (abs(ratio) < 1)
critical_pole = critical_field()
assert abs(critical_pole - 2*bias) < 0.01

# Limiting motion and blocked motion
t_limit = 5 / (gamma * bias)
limit_run = integrate(2*bias, t_limit, stop=False)
assert abs(limit_run.y[2, -1] - 1/np.cosh(5)) < 1e-5
kappa_blocked = blocked / (2 * bias)
turning = np.sqrt(1 - 1/kappa_blocked**2)
grid = np.linspace(0, window, 6001)
blocked_run = integrate(blocked, window, stop=False, times=grid)
lowest = blocked_run.y[2].min()
assert abs(lowest - turning) < 1e-5

# Crossing time, crossing point and half turn
t_equator = ellipk(kappa**2) / (gamma * bias)
run = integrate(residual, window)
t_numeric = run.t_events[0][0]
m_cross = run.y_events[0][0]
assert abs(t_numeric - t_equator) < 1e-6
assert np.allclose(m_cross, [kappa, -np.sqrt(1-kappa**2), 0], atol=1e-6)
half_grid = np.linspace(0, 2*t_equator, 101)
half = integrate(residual, 2*t_equator, stop=False, times=half_grid)
cn = ellipj(gamma*bias*half_grid, kappa**2)[1]
assert np.max(np.abs(half.y[2] - cn)) < 1e-6
assert abs(half.y[2, -1] + 1) < 1e-6

# Neglected effects on the critical field
tilted = equilibrium()
tilt = tilted[0]
assert abs(tilt - bias/anis_zero) < 1e-9
critical_tilt = critical_field(start=tilted)
assert abs(critical_tilt - 2*bias/(1+tilt)) < 0.01
critical_damped = critical_field(damping=alpha)
damped_formula = 2*bias*(1 - 4*alpha/3)
assert abs(critical_damped - damped_formula) < 0.15  # second order in alpha
current = voltage / (resistance_area * 1e-12)
spin_field = 1e3 * const.hbar * polarization * current / (
    2 * const.e * magnetization * layer_nm * 1e-9)
critical_torque = critical_field(torque=spin_field)
assert abs(critical_torque - (2*bias - np.pi*spin_field/2)) < 0.05
critical_stray = critical_field(stray_z=stray)
assert abs(critical_stray - 2*(bias - stray)) < 0.05
critical_quartic = critical_field(fourth=quartic)
assert abs(critical_quartic - (2*bias - quartic/2)) < 0.05
critical_rise = critical_field(start=tilted, rise=rise_ns)
adverse = dict(start=equilibrium(stray, quartic), damping=alpha,
               torque=spin_field, stray_z=stray, fourth=quartic,
               rise=rise_ns)
critical_all = critical_field(**adverse)
run_all = integrate(residual, window, **adverse)
crossed_all = run_all.t_events[0].size > 0

# Thermal spread of the starting direction, from the Boltzmann weight
volume = np.pi * (diameter_nm*1e-9/2)**2 * layer_nm * 1e-9
moment = magnetization * volume
thermal = const.k * temperature
theta = np.linspace(0, np.pi/2, 1001)[:, None]
azimuth = np.linspace(0, 2*np.pi, 400, endpoint=False)[None, :]
x_grid = np.sin(theta) * np.cos(azimuth)
energy = -moment*1e-3*(anis_zero*np.cos(theta)**2/2 + bias*x_grid)/thermal
weight = np.exp(-(energy - energy.min())) * np.sin(theta)
weight /= weight.sum()
mean_x = (weight * x_grid).sum()
spread = np.sqrt((weight * (x_grid - mean_x)**2).sum())
harmonic = np.sqrt(thermal / (moment * anis_zero * 1e-3))
assert abs(spread/harmonic - 1) < 0.1  # anharmonic part of the well
barrier_kt = -moment*1e-3*bias/thermal - energy.min()
kick = np.sqrt(2*alpha*gamma*1e12*thermal*t_equator*1e-9/moment)

# Dielectric stress and stiffness against the first non-uniform mode
electric_mv_cm = voltage / barrier_nm * 10
wave = jnp_zeros(1, 1)[0] / (diameter_nm*1e-9/2)
exchange_field = 2e3 * stiffness * wave**2 / magnetization

print(f"Bias field: {bias:.1f} mT")
print(f"Anisotropy field at zero voltage: {anis_zero:.1f} mT")
print(f"Magnetization: {magnetization/1e6:.2f} MA/m")
print(f"Free layer thickness: {layer_nm:.1f} nm")
print(f"Free layer diameter: {diameter_nm:.0f} nm")
print(f"Barrier thickness: {barrier_nm:.1f} nm")
print(f"Voltage coefficient: {vcma*1e15:.0f} fJ/(V m)")
print(f"Pulse voltage: {voltage:.2f} V")
print(f"Gyromagnetic ratio: {gamma:.5f} rad/(ns mT)")
print(f"Anisotropy drop per volt: {slope:.1f} mT/V")
print(f"Residual field in pulse: {residual:.2f} mT")
print(f"Ratio kappa: {kappa:.4f}")
print(f"Critical field, formula: {2*bias:.2f} mT = {20*bias:.0f} Oe")
print(f"Critical field, integration: {critical_pole:.2f} mT")
print(f"Minimum voltage from pole: {(anis_zero-2*bias)/slope:.3f} V")
print(f"Upper voltage limit from pole, crossing during pulse: {(anis_zero+2*bias)/slope:.3f} V")
print(f"Elliptic integral K: {ellipk(kappa**2):.4f}")
print(f"Equator time, formula: {t_equator:.4f} ns")
print(f"Equator time, integration: {t_numeric:.4f} ns")
print(f"mx, my at equator: {m_cross[0]:.4f}, {m_cross[1]:.4f}")
print(f"Half-turn pulse: {2*t_equator:.4f} ns")
print(f"mz after half-turn pulse: {half.y[2, -1]:.5f}")
print(f"Blocked case voltage: {voltage_blocked:.2f} V")
print(f"Blocked case residual field: {blocked:.2f} mT")
print(f"Blocked case kappa: {kappa_blocked:.4f}")
print(f"Blocked case lowest mz, formula: {turning:.4f}")
print(f"Blocked case lowest mz, integration: {lowest:.4f}")
print(f"Time window for numerical crossings: {window:.1f} ns")
print(f"Initial tilt s: {tilt:.4f}")
print(f"Critical field, tilted start: {critical_tilt:.2f} mT")
print(f"Minimum voltage, tilted: {(anis_zero-critical_tilt)/slope:.3f} V")
print(f"Damping alpha: {alpha:.3f}")
print(f"Critical field, damped, formula: {damped_formula:.2f} mT")
print(f"Critical field, damped, integration: {critical_damped:.2f} mT")
print(f"Resistance-area product: {resistance_area:.0f} ohm um2")
print(f"Current spin polarization: {polarization:.2f}")
print(f"Tunnel current density: {current/1e10:.3f} MA/cm2")
print(f"Spin-transfer field: {spin_field:.3f} mT")
print(f"Critical field, spin transfer: {critical_torque:.2f} mT")
print(f"Stray field: {stray:.1f} mT")
print(f"Critical field, stray field: {critical_stray:.2f} mT")
print(f"Quartic anisotropy field: {quartic:.1f} mT")
print(f"Critical field, quartic term: {critical_quartic:.2f} mT")
print(f"Pulse rise time: {rise_ns:.3f} ns")
print(f"Critical field, tilted start and rise: {critical_rise:.2f} mT")
print(f"Critical field, all adverse terms: {critical_all:.2f} mT")
print(f"Chosen pulse crosses with all terms: {'yes' if crossed_all else 'no'}")
print(f"Temperature: {temperature:.0f} K")
print(f"Zero-voltage barrier with bias: {barrier_kt:.1f} kT")
print(f"Thermal rms spread of initial mx: {spread:.4f}")
print(f"Critical field, tilt + 1 rms: {2*bias/(1+tilt+spread):.2f} mT")
print(f"Thermal rms kick before equator, per transverse direction, precession stretching ignored: {kick:.4f} rad")
print(f"Electric field in barrier: {electric_mv_cm:.2f} MV/cm")
print(f"Rough breakdown field (input): {breakdown:.0f} MV/cm")
print(f"Fraction of breakdown field: {electric_mv_cm/breakdown:.2f}")
print(f"Exchange stiffness: {stiffness*1e12:.0f} pJ/m")
print(f"Exchange field of first mode: {exchange_field:.1f} mT")
print("checks complete")
```

It prints:

```
Bias field: 30.0 mT
Anisotropy field at zero voltage: 180.0 mT
Magnetization: 1.00 MA/m
Free layer thickness: 1.0 nm
Free layer diameter: 70 nm
Barrier thickness: 2.0 nm
Voltage coefficient: 100 fJ/(V m)
Pulse voltage: 1.50 V
Gyromagnetic ratio: 0.17609 rad/(ns mT)
Anisotropy drop per volt: 100.0 mT/V
Residual field in pulse: 30.00 mT
Ratio kappa: 0.5000
Critical field, formula: 60.00 mT = 600 Oe
Critical field, integration: 60.00 mT
Minimum voltage from pole: 1.200 V
Upper voltage limit from pole, crossing during pulse: 2.400 V
Elliptic integral K: 1.6858
Equator time, formula: 0.3191 ns
Equator time, integration: 0.3191 ns
mx, my at equator: 0.5000, -0.8660
Half-turn pulse: 0.6382 ns
mz after half-turn pulse: -1.00000
Blocked case voltage: 1.10 V
Blocked case residual field: 70.00 mT
Blocked case kappa: 1.1667
Blocked case lowest mz, formula: 0.5151
Blocked case lowest mz, integration: 0.5151
Time window for numerical crossings: 1.5 ns
Initial tilt s: 0.1667
Critical field, tilted start: 51.43 mT
Minimum voltage, tilted: 1.286 V
Damping alpha: 0.020
Critical field, damped, formula: 58.40 mT
Critical field, damped, integration: 58.43 mT
Resistance-area product: 1000 ohm um2
Current spin polarization: 0.60
Tunnel current density: 0.150 MA/cm2
Spin-transfer field: 0.296 mT
Critical field, spin transfer: 59.53 mT
Stray field: 3.0 mT
Critical field, stray field: 54.00 mT
Quartic anisotropy field: 10.0 mT
Critical field, quartic term: 55.00 mT
Pulse rise time: 0.050 ns
Critical field, tilted start and rise: 50.91 mT
Critical field, all adverse terms: 39.01 mT
Chosen pulse crosses with all terms: yes
Temperature: 300 K
Zero-voltage barrier with bias: 58.1 kT
Thermal rms spread of initial mx: 0.0776
Critical field, tilt + 1 rms: 48.22 mT
Thermal rms kick before equator, per transverse direction, precession stretching ignored: 0.0492 rad
Electric field in barrier: 7.50 MV/cm
Rough breakdown field (input): 10 MV/cm
Fraction of breakdown field: 0.75
Exchange stiffness: 15 pJ/m
Exchange field of first mode: 83.0 mT
checks complete
```
